\section*{Question}
A dense, perfectly bonded, linear elastic polycrystal consists of many cubic grains of one phase, with uniformly distributed orientations and no texture. Find its Voigt, Reuss and Hill moduli, their limits and crossovers, and the values for MgO and Si.

\section*{Solution}
\textbf{(a) Moduli.} Let $C'=(C_{11}-C_{12})/2$ and $A=C_{44}/C'$ (the Zener ratio). Stability requires $K,C',C_{44}>0$.

A uniform dilatation $\varepsilon\,\mathbf 1$ produces the stress $(C_{11}+2C_{12})\varepsilon\,\mathbf 1$ in every grain, whatever its orientation. This field is compatible and in equilibrium, so
\begin{equation}
K=\frac{C_{11}+2C_{12}}{3}
\end{equation}
holds exactly.

On the five traceless symmetric strains the stiffness has eigenvalues $2C'$ (twice) and $2C_{44}$ (three times). Orientation averaging preserves the trace and leaves a multiple of the identity. Averaging the stiffness (Voigt, uniform strain) gives $2G_V$, and averaging the compliance (Reuss, uniform stress) gives $1/(2G_R)$:
\begin{equation}
G_V=\frac{2C'+3C_{44}}{5},\qquad
\frac1{G_R}=\frac15\left(\frac2{C'}+\frac3{C_{44}}\right).
\end{equation}
Hill's estimate is $G_H=(G_V+G_R)/2$.

\textbf{(b) Scaling.} Dimensional analysis allows $G/C'=g(A,K/C')$. By (a), $K$ drops out of both averages, so it has no shear regime or crossover. The relative spread is
\begin{equation}
S=\frac{G_V-G_R}{G_V+G_R}=\frac{3(A-1)^2}{3(A-1)^2+25A},
\end{equation}
which is unchanged by $A\to1/A$. Hill's bounds $G_R\le G\le G_V$ on the true $G$ give $|G-G_H|\le(G_V-G_R)/2=S\,G_H$, so $S$ is an upper bound on the relative deviation of $G$ from $G_H$.

\textbf{(c) Weak anisotropy.} With $\delta=A-1$, $G_V/C'=1+3\delta/5$ and $G_R/C'=5(1+\delta)/(5+2\delta)$, hence
\begin{equation}
\frac{G_H}{C'}=1+\frac{3\delta}{5}-\frac{3\delta^2}{25}+O(\delta^3).
\end{equation}
With $x=\ln A$, $(A-1)^2/A=4\sinh^2(x/2)=x^2(1+x^2/12+\dots)$, so
\begin{equation}
S=\frac{3x^2}{25}\left[1+\left(\frac1{12}-\frac3{25}\right)x^2+O(x^4)\right].
\end{equation}

\textbf{(d) Strong anisotropy.} $G_V$ is already linear. Expanding $G_R=5C'C_{44}/(2C_{44}+3C')$ gives
\begin{equation}
\begin{aligned}
C_{44}\gg C':\quad & G_R\simeq\frac{5C'}2\left(1-\frac{3C'}{2C_{44}}\right), & S&\simeq1-\frac{25}{3A},\\
C_{44}\ll C':\quad & G_R\simeq\frac{5C_{44}}3\left(1-\frac{2C_{44}}{3C'}\right), & S&\simeq1-\frac{25A}{3}.
\end{aligned}
\end{equation}
The softer constant controls $G_R$ and the stiffer one controls $G_V$.

\textbf{(e) Crossovers.} The two terms of $G_V$ are equal at $A=2/3$, and those of $1/G_R$ at $A=3/2$. The spread reaches $S=1/2$ when $3(A-1)^2=25A$, that is, at $A=0.0977$ and $A=10.2$.

\textbf{(f) Numbers.} The elastic constants are compiled values (MgO: R\aa sander 2015; Si: Oses 2018; temperatures not stated).

\begin{center}
\begin{tabular}{lcc}
 & MgO & Si\\ \hline
$C_{11}$ (GPa) & 306 & 165.64\\
$C_{12}$ (GPa) & 95 & 63.94\\
$C_{44}$ (GPa) & 157 & 79.51\\
$A$ & 1.49 & 1.56\\
$K$ (GPa) & 165 & 97.8\\
$G_V$ (GPa) & 136 & 68.0\\
$G_R$ (GPa) & 131 & 64.9\\
$G_H$ (GPa) & 134 & 66.5\\
$S$ (\%) & 1.89 & 2.38\\
$3(\ln A)^2/25$ (\%) & 1.90 & 2.40
\end{tabular}
\end{center}

For both solids the leading logarithmic law overestimates $S$ by less than 1\%. The two solids lie on opposite sides of the Reuss crossover: the $C_{44}$ term is the larger part of $1/G_R$ in MgO, and the $C'$ term is the larger part in Si.